# Why thin sealed films decompose laterally but do not begin to layer

A uniform binary film inside its spinodal can lower its energy by unmixing, but a composition wave costs gradient energy, which rises as the wave shortens. Neutral, impermeable surfaces require a through-thickness wave to fit at least half a wavelength into the film. If the thickness $L$ is less than half the critical wavelength $\lambda_c$, even the longest such wave costs more than unmixing returns, and every small layered disturbance decays. A lateral wave, uniform through the thickness, does not have to fit into $L$. It grows if its wavelength exceeds $\lambda_c$ and the film is wide enough to hold it.

This is a statement about the onset of decomposition. Large layered disturbances need the separate treatment given below.

## Energy and surface conditions

Let $c$ be the fraction of one component and let the film occupy $0<z<L$. In the mean-field Cahn-Hilliard description its free energy is

$$F=\int\left[f(c)+\kappa|\nabla c|^2\right]dV,\qquad \kappa>0 .$$

The algebra uses atomic units, with temperature $T$ measured as an energy. Stress is taken as relaxed, and no surface energy depends on composition; this is the meaning of neutral surfaces. A small change $\delta c$ gives, after integration by parts,

$$\delta F=\int\left[f'(c)-2\kappa\nabla^2c\right]\delta c\,dV+\oint 2\kappa\,(\mathbf n\cdot\nabla c)\,\delta c\,dS .$$

The bracket is the chemical potential $\mu$. Since nothing else acts at the surface, the surface term must vanish for any $\delta c$, so $\partial c/\partial z=0$ at both faces. Material moves with flux $-M\nabla\mu$, where the mobility $M$ is positive and uniform. Impermeable faces pass no flux, so $\partial\mu/\partial z=0$ there as well, and the mean composition $c_0$ is conserved.

## The modes that fit

Write $c=c_0+u$ with $u$ small. To first order $\mu=f'(c_0)+f''u-2\kappa\nabla^2u$, with $f''$ evaluated at $c_0$. Conservation, $\partial c/\partial t=M\nabla^2\mu$, then gives

$$\frac{\partial u}{\partial t}=M\nabla^2\left(f''u-2\kappa\nabla^2u\right).$$

The functions

$$u\propto\cos\left(\frac{n\pi z}{L}\right)e^{i\mathbf q\cdot\mathbf r},\qquad n=0,1,2,\dots$$

with $\mathbf r$ and $\mathbf q$ in the film plane, satisfy both surface conditions, because the odd $z$-derivatives of the cosine vanish at both faces. Any small disturbance obeying those conditions can be expanded in them. For each, $\nabla^2u=-k^2u$ with $k^2=q^2+(n\pi/L)^2$, so its amplitude varies as $e^{Rt}$ with

$$R=-Mk^2\left(f''+2\kappa k^2\right).$$

Inside the spinodal $f''<0$, and $R$ is positive for

$$0<k<k_c,\qquad k_c=\sqrt{\frac{-f''}{2\kappa}},\qquad \lambda_c=\frac{2\pi}{k_c}.$$

A layered mode has $n\ge1$, hence $k\ge\pi/L$ whatever its lateral wavenumber. All layered modes therefore decay if $\pi/L>k_c$, that is, if

$$L<\frac{\pi}{k_c}=\frac{\lambda_c}{2}.$$

At equality the first layered mode is neutral to linear order. Adding lateral variation cannot rescue a layered mode, because it raises $k$ further.

The energy gives the same answer. For $u=A\cos(\pi z/L)$ the averages of $u^2$ and $(\partial u/\partial z)^2$ are $A^2/2$ and $(\pi/L)^2A^2/2$. The term linear in $u$ averages to zero, so the energy change per volume is

$$\frac{f''}{2}\frac{A^2}{2}+\kappa\left(\frac{\pi}{L}\right)^2\frac{A^2}{2}=\frac{A^2}{4}S,\qquad S=f''+2\kappa\left(\frac{\pi}{L}\right)^2 .$$

A positive $S$ is a restoring stiffness.

For $n=0$ we have $k=q$, and $L$ drops out. Setting the derivative of $R$ with respect to $q^2$ to zero gives $f''+4\kappa q^2=0$. Hence $q^2=-f''/(4\kappa)=k_c^2/2$, the fastest wavelength is $\sqrt2\,\lambda_c$, and

$$R_{\max}=-M\left(-\frac{f''^2}{4\kappa}+\frac{f''^2}{8\kappa}\right)=\frac{Mf''^2}{8\kappa}.$$

Width sets a similar limit. In a long strip with neutral, sealed side walls, small composition waves across the width can grow only if that width exceeds $\lambda_c/2$. A rectangular island with such walls and every side below $\lambda_c/2$ has no growing mode.

## A hafnium silicate layer

Take a regular solution of HfO$_2$ (fraction $c$) and SiO$_2$:

$$f=\frac1v\left\{Wc(1-c)+T\left[c\ln c+(1-c)\ln(1-c)\right]\right\}.$$

Differentiating twice gives

$$f''=\frac1v\left[\frac{T}{c(1-c)}-2W\right].$$

The round model parameters are $W=0.45$ eV, volume per formula unit $v=0.040$ nm$^3$, $\kappa=0.50$ eV/nm, $c_0=0.20$ and $L=0.80$ nm. The anneal is at 1273 K, where the thermal energy is 0.1097 eV. Then

$$f''=\frac{0.1097/0.16-0.90}{0.040}=-5.36\ \text{eV/nm}^3,$$

$$k_c=\sqrt{\frac{5.36}{1.00}}=2.315\ \text{nm}^{-1},\qquad \frac{\lambda_c}{2}=1.36\ \text{nm}=13.6\ \text{Å}.$$

The film is thinner than this. Its first layered mode has $k=\pi/0.80=3.927$ nm$^{-1}$ and gradient cost $2\kappa k^2=15.42$ eV/nm$^3$, so $S=15.42-5.36=10.06$ eV/nm$^3$. Relative to the fastest lateral growth, its rate is

$$\frac{R}{R_{\max}}=-\frac{15.42\times10.06}{5.36^2/4.00}=-21.6 .$$

Layering decays about twenty times faster than the best lateral wave, of wavelength 3.84 nm, grows. In a 2 nm film with all other parameters fixed, the first layered mode instead grows at 0.99 of the fastest lateral rate, because its wavelength, 4 nm, lies close to the optimum.

Diagonalizing a discretized energy, without using the cosine solution, put the threshold at the same 1.357 nm. In a thin film with lateral period 11.51 nm, eight modes grew, all uniform through the thickness. This is the expected number: waves with one to four periods exceed $\lambda_c=2.71$ nm in wavelength, and each has a sine and a cosine form.

A nonlinear calculation of a two-dimensional section, one fastest wavelength wide, began with a layering contrast of 0.098 and a lateral contrast of 0.0075. The layering vanished to numerical accuracy, while the lateral contrast rose to 0.58. The numerical output lists these values.

## Large disturbances

Linear decay does not exclude a layered state reached by a large disturbance. A stricter thickness does. In a stationary state $\mu$ is constant: multiplying $\nabla\cdot(M\nabla\mu)=0$ by $\mu$ and integrating with no boundary flux gives $\int M|\nabla\mu|^2dV=0$. Hence $f'(c)-2\kappa\nabla^2c$ is constant. Let $w=\partial c/\partial z$ and differentiate with respect to $z$:

$$f''(c)w-2\kappa\nabla^2w=0 .$$

Neutral faces make $w=0$ at $z=0$ and $z=L$. Let the film be laterally periodic or have neutral vertical side walls, so that no side term survives. Multiplying by $w$ and integrating by parts gives

$$\int\left[f''(c)w^2+2\kappa|\nabla w|^2\right]dV=0 .$$

Since $w$ vanishes on both faces, it is a sum of sines $\sin(n\pi z/L)$, and $\int(\partial w/\partial z)^2dV\ge(\pi/L)^2\int w^2dV$. With $f''_{\min}$ the most negative curvature at any composition,

$$\left[f''_{\min}+2\kappa\left(\frac{\pi}{L}\right)^2\right]\int w^2dV\le0 .$$

If the bracket is positive, $w$ must vanish. Every stationary state is then uniform through the thickness, though it may vary laterally, when

$$L<L_s=\pi\sqrt{\frac{2\kappa}{|f''_{\min}|}} .$$

For the regular solution the minimum lies at $c=1/2$, where $f''=(4\times0.1097-0.90)/0.040\approx-11.5$ eV/nm$^3$. This gives $L_s=0.93$ nm, so the 0.80 nm film meets the stricter condition too. In a calculation with variation through the thickness alone, an initial contrast of 0.65 disappeared.

Between $L_s$ and $\lambda_c/2$ this argument gives no protection. Near the spinodal edge the gap is wide. At $c_0=0.145$, with the other material parameters and the temperature fixed, $\lambda_c/2=5.10$ nm. A 4.85 nm film is stable against small layering, yet a strongly layered start settled to a contrast of 0.94, with an energy 0.53 eV/nm$^2$ below the uniform film. That calculation varied through the thickness alone, so it describes a film too narrow for lateral change.

In a wide film this layered state does not last. Its slope $w=\partial c/\partial z$ satisfies $f''(c)w-2\kappa\,\partial^2w/\partial z^2=0$ and vanishes at both faces, so as a disturbance it costs no energy to second order. Neutral faces do not require a disturbance to vanish there, and this freedom makes the lowest curvature negative. A long lateral modulation conserves the mean and adds little gradient energy, so it grows. Here lateral waves longer than about 11 nm break up the layer.

## When the surfaces are not neutral or sealed

**Exchange with a reservoir.** Suppose both faces hold $\mu$ at the value of the uniform film. For variations in $z$ alone, write the linear equation as $\partial u/\partial t=-PHu$. Here $H=f''-2\kappa\,\partial^2/\partial z^2$ is the energy curvature, and $P$ is $-M\,\partial^2/\partial z^2$ with zero values at the faces, a positive operator. The rates are the eigenvalues of $-P^{1/2}HP^{1/2}$, so there are as many growing modes as negative directions of $H$. For $L<\lambda_c/2$ there is one, the uniform shift, which a sealed film forbids.

A growing mode with rate $R$ satisfies $Hu=-RP^{-1}u$, so its energy $\int uHu\,dz$ is negative. Profiles that conserve the mean have positive energy here, so this mode must change the mean: the film gains or loses a component. In the example it grows at 14 times the fastest lateral rate.

**Surface preference.** Let the face at $z=0$ carry an energy $g\,c$ per area. The surface term now requires $2\kappa u'(0)=g$, while $u'(L)=0$. At rest $f''u-2\kappa u''$ is constant, so $u=A\cos[k_c(L-z)]+B$. The condition at $z=0$ gives $A=g/(2\kappa k_c\sin k_cL)$, and $B$ keeps the mean fixed. The contrast between the faces is

$$u(L)-u(0)=A(1-\cos k_cL)=\frac{g}{2\kappa k_c}\tan\left(\frac{k_cL}{2}\right).$$

This is forced segregation, present without any instability. The linear response diverges as $L$ approaches $\lambda_c/2$, where the restoring stiffness vanishes. For $g=0.10$ eV/nm$^2$ the contrast is 0.057. At $g=0.35$ eV/nm$^2$ the linear contrast equals $c_0$, and the full nonlinear equation gives 0.18. Beyond this the formula overestimates: at $|g|=1$ eV/nm$^2$ it gives 0.57, against a nonlinear contrast of 0.32 for $g>0$ and 0.48 in size for $g<0$.

## How far the numbers can be trusted

**Short lengths.** The film is only 2.3 molecular spacings thick, with spacing $a=v^{1/3}=0.342$ nm. Treating it as two layers lowers the stiffness from 10.06 to 7.14 eV/nm$^3$.

The value of $\kappa$ matters more. On a simple cubic lattice, a bond energy $(W/6)[c_i(1-c_j)+c_j(1-c_i)]$ contains the gradient part $(W/6)(c_i-c_j)^2$. Three bonds per site give $\kappa=Wa^2/(6v)=0.219$ eV/nm. Then $\lambda_c/2$ falls to 0.90 nm, still above the film thickness, but $L_s$ falls to $0.925\sqrt{0.219/0.50}\approx0.61$ nm, and the proof no longer excludes layering by large disturbances. Applied directly to whole layers, with the bonds missing at the faces compensated so that the surfaces stay neutral, the same bond energy gives a gradient cost of $2W/(3v)=7.5$ eV/nm$^3$ for two layers and $W/(3v)=3.75$ eV/nm$^3$ for three, against an unmixing gain of 5.4. Two layers (0.68 nm) resist layering and three (1.03 nm) do not. The 0.80 nm film lies between them, so with this bond energy its stability is not assured.

**Thermal ripples.** A layering amplitude $A$ in volume $V$ costs $VSA^2/4$. Equating its mean to half the thermal energy gives $\langle A^2\rangle=2T/(VS)$. For a column half a fastest wavelength on each side, $V=2.95$ nm$^3$ and this harmonic estimate gives an rms amplitude of 0.086. This is not small beside $c_0=0.20$. Momentary layering is therefore expected, with a restoring force, and the linear rates are estimates.

**Misfit stress.** Let a composition change $u$ cause a stress-free strain $\eta u$ in a film clamped to a rigid substrate, with its top free. The equal in-plane elastic strains $-\eta u$ store energy $E\eta^2u^2/(1-\nu)$ per volume, where $E$ is Young's modulus and $\nu$ Poisson's ratio. This adds $2E\eta^2/(1-\nu)$ to $f''$ for layering, and for lateral waves much longer than the thickness. With rough values $E=100$ GPa, $\nu=0.25$ and $\eta=0.08$, the addition is 10.7 eV/nm$^3$, about twice the 5.36 eV/nm$^3$ that drives unmixing.

The fastest lateral wave is only 4.8 thicknesses long, so the free top can relax part of its stress. The strain along its crests cannot relax, which leaves an energy of at least $E\eta^2u^2/2$ per volume and adds at least $E\eta^2=4.0$ eV/nm$^3$ to $f''$. This wave has $f''+2\kappa q^2=f''/2=-2.7$ eV/nm$^3$, so without stress relaxation it would decay.

Longer waves gain more from unmixing but also keep more of the stress energy. Minimizing the elastic energy numerically at each wavelength shows that no wave uniform through the thickness grows. With these elastic values and a rigid substrate, such waves therefore need viscous relaxation to grow. Stress relaxes at a rate of order $G/\zeta$, with $G=E/[2(1+\nu)]$ the shear modulus and $\zeta$ the viscosity. Assume the Eyring relation $D=T/(\zeta a)$ for the diffusivity and estimate $M=Dvc_0(1-c_0)/T$. The viscosity then cancels:

$$\frac{G/\zeta}{R_{\max}}=\frac{8\kappa Ga}{vc_0(1-c_0)f''^2}\sim2000 .$$

If that relation holds, stress relaxes long before the film decomposes. The ratio fixes no absolute time: the same estimate gives $1/R_{\max}\approx5$ s for $\zeta=10^8$ Pa s, but about $5\times10^7$ s for $\zeta=10^{15}$ Pa s, roughly the viscosity of pure silica near this temperature. In that case relaxation alone takes several hours, and neither process would occur in a short anneal. If it fails badly, lateral decomposition may be suppressed as well.

**Cooling.** With $W$ and $\kappa$ held fixed, the spinodal temperature at $c_0=0.20$ is 1671 K. Cooling makes $f''$ more negative, and below about 530 K the 0.80 nm film would pass the layering threshold. This temperature depends strongly on $\kappa$: the bond value of 0.219 eV/nm raises it to about 1170 K. Whether anything follows depends on whether atoms can still diffuse.

## Use in gate stacks

Interfacial silicate layers are roughly 0.5 to 1 nm thick, and some process flows anneal near 1000 °C, so the example lies in a realistic range. Its $W$ and $\kappa$ are not fitted to data. The assumption most clearly broken is that of neutral, sealed faces: a real layer lies between silicon and a hafnium-rich oxide, which can exchange material with it and attract one component. A preference of order 1 eV/nm$^2$, a rough but plausible size, exceeds the 0.35 eV/nm$^2$ at which the linear estimate of the forced contrast reaches $c_0$. A composition gradient in a real layer is therefore no evidence of spinodal layering. Crystallization of HfO$_2$, which the model omits, may also intervene.

Three practical consequences follow within the model.

- Thinning a sealed, neutral film below $\lambda_c/2$ stops spinodal layering but leaves lateral decomposition possible. Below $L_s$ layering by large disturbances is excluded too; above $L_s$ the argument gives no guarantee either way. To stop spinodal growth in a wide film, move the composition to where $f''>0$. At 1273 K this requires $c(1-c)<0.1097/0.90=0.122$, or an HfO$_2$ fraction below about 0.14 or above about 0.86. Nucleation remains possible there, except below a fraction of about 0.02 or above about 0.98, where the uniform film is stable.
- A depth profile averaged over a wide area can miss the damage. A pattern uniform through the thickness has the same lateral average, $c_0$, at every depth. The measurement must resolve the film plane at the scale of the fastest wavelength, here about 4 nm.
- If the composition cannot be changed, limit the time at temperature. The fastest lateral wave at first grows as $e^{R_{\max}t}$, and $R_{\max}$ is proportional to the mobility, which must be measured for the film in question.

## Values computed for the example and the checks

```
Interaction energy W: 0.45 eV
Volume per formula unit: 0.04 nm^3
Gradient coefficient kappa: 0.5 eV/nm
Anneal temperature: 1273 K
Thermal energy kT: 0.1097 eV
HfO2 fraction: 0.2
Film thickness: 0.8 nm
Free-energy curvature f'': -5.36 eV/nm^3
Critical wavenumber: 2.315 1/nm
Critical wavelength: 2.714 nm
Half critical wavelength: 1.357 nm
Half critical wavelength, converted: 13.57 angstrom
Threshold thickness by diagonalization: 1.357 nm
Strict thickness, any amplitude: 0.9252 nm
Fastest lateral wavelength: 3.838 nm
First layering wavenumber: 3.927 1/nm
Gradient cost 2 kappa k^2: 15.42 eV/nm^3
Net stiffness of layering: 10.06 eV/nm^3
Layering rate / fastest lateral rate: -21.59
Thick comparison film: 2 nm
Thick-film layering rate / fastest lateral: 0.9937
Wide test film, lateral period: 11.51 nm
Growing modes in wide film, all z-uniform: 8
2D run: initial layering contrast: 0.0983
2D run: final layering contrast: 2.4e-14
2D run: initial lateral contrast: 0.0075
2D run: final lateral contrast: 0.584
Strong layering, initial contrast: 0.651
Strong layering, final contrast: 9.4e-11
Edge case: HfO2 fraction: 0.145
Edge case: half critical wavelength: 5.104 nm
Edge case: film thickness: 4.849 nm
Edge case: surviving contrast: 0.943
Edge case: energy minus uniform: -0.531 eV/nm^2
Open surfaces: growing modes: 1
Open-surface rate / fastest lateral: 14.24
Surface preference g: 0.1 eV/nm^2
Contrast forced by g: 0.0574
g forcing contrast equal to c0 (linear): 0.348 eV/nm^2
Thermal layering amplitude, rms: 0.086
Column volume for that amplitude: 2.95 nm^3
Molecular spacing: 0.342 nm
Film thickness / molecular spacing: 2.3
Layering stiffness with two layers: 7.14 eV/nm^3
Nearest-neighbour kappa: 0.219 eV/nm
Half wavelength with that kappa: 0.899 nm
Rough Young modulus: 100 GPa
Rough Poisson ratio: 0.25
Rough misfit strain per unit fraction: 0.08
Unrelaxed elastic addition to f'': 10.7 eV/nm^3
Stress relaxation / decomposition rate: 1.9e+03
Spinodal temperature at c0: 1671 K
Layering possible in this film below: 526 K
```
